# Lower bound on the kinetic energy density from density gradient and current: a numerical check

```python
"""
Result under test (Hartree atomic units), for orbitals phi_i:
    tau >= |grad n|^2/(8 n) + |j|^2/(2 n),
with equality for one orbital, whose vorticity nu = curl(j/n) is zero
away from its nodes.
    n   = sum |phi_i|^2              electron density
    tau = (1/2) sum |grad phi_i|^2   kinetic energy density
    j   = Im sum phi_i^* grad phi_i  paramagnetic current density
    excess = tau minus the right-hand side of the bound
    W_ik = phi_i grad phi_k - phi_k grad phi_i
Also tested: excess = sum_{i<k} |W_ik|^2/(2n),
    nu = Im sum_{i<k} W_ik^* x W_ik / n^2, and excess >= n |nu|/2.
Densities and curls are built from their definitions by finite differences.
"""
import numpy as np
from scipy.special import exp1

STEP = 1.0e-3  # finite-difference step in bohr


def gradient(func, r):
    """Fourth-order central differences; the first axis is the direction."""
    parts = []
    for axis in range(3):
        s = np.zeros_like(r)
        s[axis] = STEP
        near = func(r + s) - func(r - s)
        far = func(r + 2 * s) - func(r - 2 * s)
        parts.append((8 * near - far) / (12 * STEP))
    return np.array(parts)


def density(orbs, r):
    return np.sum(np.abs(orbs(r)) ** 2, axis=0)


def current(orbs, r):
    return np.sum(np.conj(orbs(r)) * gradient(orbs, r), axis=1).imag


def velocity(orbs, r):
    return current(orbs, r) / density(orbs, r)


def vorticity(orbs, r):
    g = gradient(lambda q: velocity(orbs, q), r)
    return np.array([g[1, 2] - g[2, 1], g[2, 0] - g[0, 2], g[0, 1] - g[1, 0]])


def energy_terms(orbs, r):
    """Return n, tau, density-gradient term, current term and excess."""
    n = density(orbs, r)
    tau = 0.5 * np.sum(np.abs(gradient(orbs, r)) ** 2, axis=(0, 1))
    grad_n = gradient(lambda q: density(orbs, q), r)
    t_grad = np.sum(grad_n ** 2, axis=0) / (8 * n)
    t_cur = np.sum(current(orbs, r) ** 2, axis=0) / (2 * n)
    return n, tau, t_grad, t_cur, tau - t_grad - t_cur


def pair_formulas(orbs, r):
    """Excess and vorticity from the pair vectors W_ik."""
    phi, g, n = orbs(r), gradient(orbs, r), density(orbs, r)
    square, cross = 0.0, 0.0
    for i in range(len(phi)):
        for k in range(i + 1, len(phi)):
            w = phi[i] * g[:, k] - phi[k] * g[:, i]
            square = square + np.sum(np.abs(w) ** 2, axis=0)
            cross = cross + np.cross(np.conj(w), w, axis=0).imag
    return square / (2 * n), cross / n ** 2


def random_orbitals(count, rng):
    """Complex quadratic polynomials times a Gaussian."""
    c = rng.normal(size=(count, 10)) + 1j * rng.normal(size=(count, 10))

    def orbs(r):
        x, y, z = r
        mono = np.array([np.ones_like(x), x, y, z, x * y, y * z, z * x,
                         x * x, y * y, z * z])
        return (c @ mono) * np.exp(-0.5 * np.sum(r ** 2, axis=0))
    return orbs


def length(v):
    return np.sqrt(np.sum(v ** 2, axis=0))


# ---- General tests on random complex orbitals, at points away from nodes ----
rng = np.random.default_rng(7)
cloud = rng.uniform(-1.2, 1.2, size=(3, 400))

three = random_orbitals(3, rng)
pts = cloud[:, density(three, cloud) > 0.3]
assert pts.shape[1] > 50
n3, tau3, tg3, tc3, ex3 = energy_terms(three, pts)
nu3 = vorticity(three, pts)
ex_pair, nu_pair = pair_formulas(three, pts)
assert np.min(ex3) > 1e-6
assert np.allclose(ex3, ex_pair, rtol=1e-7, atol=1e-7)
assert np.allclose(nu3, nu_pair, rtol=1e-5, atol=1e-5)
assert np.max(length(nu3)) > 0.1
assert np.all(ex3 - 0.5 * n3 * length(nu3) > -1e-5)
share3 = 0.5 * n3 * length(nu3) / ex3

one = random_orbitals(1, rng)
pts1 = cloud[:, density(one, cloud) > 0.3]
assert pts1.shape[1] > 50
ex1 = energy_terms(one, pts1)[4]
nu1 = vorticity(one, pts1)
assert np.max(np.abs(ex1)) < 1e-7
assert np.max(np.abs(nu1)) < 1e-5
assert np.max(length(current(one, pts1))) > 0.1

# Several orbitals that are multiples of one function also give equality.
factors = np.array([[1.0], [0.5j], [-0.7]])
ex_prop = energy_terms(lambda r: factors * one(r), pts1)[4]
assert np.max(np.abs(ex_prop)) < 1e-7


# A common position-dependent phase: a gauge transformation.
def phase(r):
    return 0.4 * r[0] * r[1] + 0.3 * r[2] ** 2


def turned(r):
    return three(r) * np.exp(1j * phase(r))


gt = energy_terms(turned, pts)
grad_phase = gradient(phase, pts)
j3 = current(three, pts)
shift = (np.sum(j3 * grad_phase, axis=0)
         + 0.5 * n3 * np.sum(grad_phase ** 2, axis=0))
assert np.allclose(current(turned, pts), j3 + n3 * grad_phase, atol=1e-7)
assert np.allclose(gt[1], tau3 + shift, atol=1e-7)
assert np.max(np.abs(gt[1] - tau3)) > 0.01
assert np.allclose(gt[1] - gt[3], tau3 - tc3, atol=1e-7)
assert np.allclose(gt[4], ex3, atol=1e-7)
assert np.allclose(vorticity(turned, pts), nu3, rtol=1e-5, atol=1e-5)


# ---- Worked example: harmonic oscillator with unit frequency ----
def ground(r):
    return np.pi ** -0.75 * np.exp(-0.5 * np.sum(r ** 2, axis=0))


def pair(r):
    return np.array([ground(r) + 0j, (r[0] + 1j * r[1]) * ground(r)])


def vortex(r):
    return pair(r)[1:]


def real_pair(r):
    return np.array([ground(r), np.sqrt(2.0) * r[2] * ground(r)])


rho2 = cloud[0] ** 2 + cloud[1] ** 2
ex_example = energy_terms(pair, cloud)[4]
nu_example = vorticity(pair, cloud)
closed_excess = (np.pi ** -1.5 * np.exp(-np.sum(cloud ** 2, axis=0))
                 / (1 + rho2))
assert np.allclose(ex_example, closed_excess, atol=1e-8)
assert np.allclose(nu_example[2], 2 / (1 + rho2) ** 2, atol=1e-6)
assert np.max(np.abs(nu_example[:2])) < 1e-6
assert np.allclose(ex_example,
                   0.5 * density(pair, cloud) * length(nu_example), atol=1e-6)

# Real orbitals: positive excess without vorticity.
ex_real = energy_terms(real_pair, cloud)[4]
assert np.min(ex_real) > 1e-4
assert np.max(np.abs(vorticity(real_pair, cloud))) < 1e-6


def circulation(orbs, centre_x, radius, count=200):
    t = 2 * np.pi * np.arange(count) / count
    r = np.array([centre_x + radius * np.cos(t), radius * np.sin(t), 0 * t])
    v = velocity(orbs, r)
    tangent = -v[0] * np.sin(t) + v[1] * np.cos(t)
    return radius * 2 * np.pi * np.mean(tangent)


circ_in = circulation(vortex, 0.2, 0.5)
circ_out = circulation(vortex, 1.0, 0.5)
circ_pair = circulation(pair, 0.0, 0.5)
assert abs(circ_in - 2 * np.pi) < 1e-7
assert abs(circ_out) < 1e-7
assert abs(circ_pair - 2 * np.pi * 0.25 / 1.25) < 1e-7

# Space integrals by the trapezoidal rule on a uniform grid.
spacing = 0.3
line = spacing * np.arange(-20, 21)
grid = np.array(np.meshgrid(line, line, line, indexing="ij")).reshape(3, -1)
terms = energy_terms(pair, grid)
total = [np.sum(t) * spacing ** 3 for t in terms]
vortical = (np.sum(0.5 * terms[0] * length(vorticity(pair, grid)))
            * spacing ** 3)
excess_closed = np.e * exp1(1.0)
virial_kinetic = 0.5 * (1.5 + 2.5)  # half the sum of the level energies
assert abs(total[0] - 2) < 1e-6
assert abs(total[1] - virial_kinetic) < 1e-6
assert abs(total[4] - excess_closed) < 1e-6
assert abs(total[3] - 0.5 * (1 - excess_closed)) < 1e-6
assert abs(vortical - excess_closed) < 1e-5

# ---- Printed results ----
print("All values in Hartree atomic units")
print("Random tests: points used, three orbitals:", pts.shape[1])
print("Random tests: points used, one orbital:", pts1.shape[1])
print(f"Three orbitals: smallest excess = {np.min(ex3):.4f} hartree/bohr^3")
print(f"Three orbitals: n|nu|/2 over excess, min = {np.min(share3):.4f}")
print(f"Three orbitals: n|nu|/2 over excess, max = {np.max(share3):.4f}")
print(f"One orbital: max |excess| = {np.max(np.abs(ex1)):.1e} hartree/bohr^3")
print(f"One orbital: max |nu component| = {np.max(np.abs(nu1)):.1e} a.u.")

point = np.array([[0.5], [0.0], [0.0]])
print("Oscillator frequency = 1 a.u.; point (0.5, 0, 0) bohr")
for name, orbs in (("Pair", pair), ("phi_1 alone", vortex)):
    n, tau, tg, tc, ex = [v[0] for v in energy_terms(orbs, point)]
    jy = current(orbs, point)[1, 0]
    dn = gradient(lambda q: density(orbs, q), point)[0, 0]
    nu = length(vorticity(orbs, point))[0]
    print(f"{name}: n = {n:.6f} bohr^-3")
    print(f"{name}: dn/dx = {dn:.6f} bohr^-4")
    print(f"{name}: j_y = {jy:.6f} a.u.")
    print(f"{name}: tau = {tau:.6f} hartree/bohr^3")
    print(f"{name}: density-gradient term = {tg:.6f} hartree/bohr^3")
    print(f"{name}: current term = {tc:.6f} hartree/bohr^3")
    print(f"{name}: excess = {abs(ex):.6f} hartree/bohr^3")
    print(f"{name}: |nu| = {nu:.6f} a.u.")
    print(f"{name}: n|nu|/2 = {0.5 * n * nu:.6f} hartree/bohr^3")

for rho in (0.0, 0.5, 1.0, 2.0):
    q = np.array([[rho], [0.0], [0.0]])
    row = energy_terms(pair, q)
    print(f"Pair, rho = {rho:.1f} bohr: nu_z = {vorticity(pair, q)[2, 0]:.5f}"
          f" a.u., excess/n = {row[4][0] / row[0][0]:.5f} hartree")

print(f"Circulation, phi_1, loop around node = {circ_in:.6f} a.u.")
print(f"Circulation, phi_1, loop beside node = {abs(circ_out):.6f} a.u.")
print(f"Circulation, pair, radius 0.5 bohr = {circ_pair:.6f} a.u.")
print(f"Pair: integrated density = {total[0]:.6f} electrons")
print(f"Pair: total kinetic energy = {total[1]:.6f} hartree")
print(f"Pair: integrated density-gradient term = {total[2]:.6f} hartree")
print(f"Pair: integrated current term = {total[3]:.6f} hartree")
print(f"Pair: integrated excess = {total[4]:.6f} hartree")
print(f"Pair: closed form e*E1(1) = {excess_closed:.6f} hartree")
print(f"Pair: integrated n|nu|/2 = {vortical:.6f} hartree")
print("PASS")
```

Running it gives:

```
All values in Hartree atomic units
Random tests: points used, three orbitals: 400
Random tests: points used, one orbital: 320
Three orbitals: smallest excess = 0.2034 hartree/bohr^3
Three orbitals: n|nu|/2 over excess, min = 0.0303
Three orbitals: n|nu|/2 over excess, max = 0.8709
One orbital: max |excess| = 1.9e-11 hartree/bohr^3
One orbital: max |nu component| = 6.1e-09 a.u.
Oscillator frequency = 1 a.u.; point (0.5, 0, 0) bohr
Pair: n = 0.174828 bohr^-3
Pair: dn/dx = -0.034966 bohr^-4
Pair: j_y = 0.069931 a.u.
Pair: tau = 0.126750 hartree/bohr^3
Pair: density-gradient term = 0.000874 hartree/bohr^3
Pair: current term = 0.013986 hartree/bohr^3
Pair: excess = 0.111890 hartree/bohr^3
Pair: |nu| = 1.280000 a.u.
Pair: n|nu|/2 = 0.111890 hartree/bohr^3
phi_1 alone: n = 0.034966 bohr^-3
phi_1 alone: dn/dx = 0.104897 bohr^-4
phi_1 alone: j_y = 0.069931 a.u.
phi_1 alone: tau = 0.109268 hartree/bohr^3
phi_1 alone: density-gradient term = 0.039336 hartree/bohr^3
phi_1 alone: current term = 0.069931 hartree/bohr^3
phi_1 alone: excess = 0.000000 hartree/bohr^3
phi_1 alone: |nu| = 0.000000 a.u.
phi_1 alone: n|nu|/2 = 0.000000 hartree/bohr^3
Pair, rho = 0.0 bohr: nu_z = 2.00000 a.u., excess/n = 1.00000 hartree
Pair, rho = 0.5 bohr: nu_z = 1.28000 a.u., excess/n = 0.64000 hartree
Pair, rho = 1.0 bohr: nu_z = 0.50000 a.u., excess/n = 0.25000 hartree
Pair, rho = 2.0 bohr: nu_z = 0.08000 a.u., excess/n = 0.04000 hartree
Circulation, phi_1, loop around node = 6.283185 a.u.
Circulation, phi_1, loop beside node = 0.000000 a.u.
Circulation, pair, radius 0.5 bohr = 1.256637 a.u.
Pair: integrated density = 2.000000 electrons
Pair: total kinetic energy = 2.000000 hartree
Pair: integrated density-gradient term = 1.201826 hartree
Pair: integrated current term = 0.201826 hartree
Pair: integrated excess = 0.596347 hartree
Pair: closed form e*E1(1) = 0.596347 hartree
Pair: integrated n|nu|/2 = 0.596347 hartree
PASS
```
